# Limits and scaling of displaced-oscillator Franck–Condon factors

## One dimensionless group

Let two electronic states of a diatomic molecule with reduced mass $\mu$ have harmonic potentials with the same angular frequency $\omega$ and minima a distance $d$ apart. We adopt the Born–Oppenheimer separation, omit rotation, let the bond coordinate run over the whole real line and take the electronic transition moment to be constant. The squared moment of the emission band from upper level $n=v'$ to lower level $m=v''$ is then proportional to the squared vibrational overlap, the Franck–Condon factor $q(m,n)$.

**Predict.** How many independent dimensionless groups can be formed from $\mu$, $\omega$, $d$ and $\hbar$?

Four quantities with three independent dimensions leave one. We choose the Huang–Rhys parameter

$$S=\frac{\mu\omega d^2}{2\hbar}=\left(\frac{d}{2x_0}\right)^2,\qquad x_0=\sqrt{\frac{\hbar}{2\mu\omega}}.$$

Thus $q$ is a function of $S$, $m$ and $n$. At fixed force constant $K=\mu\omega^2$, we have $S=d^2\sqrt{K\mu}/2\hbar$, which scales as $d^2$ and as $\sqrt\mu$.

## The Laguerre formula

Let $|n\rangle$, $a$ and $a^\dagger$ belong to the lower oscillator. The upper levels are $D|n\rangle$, where the translation by $d$ is

$$D=e^{\sqrt S(a^\dagger-a)}=e^{-S/2}e^{\sqrt S a^\dagger}e^{-\sqrt S a},$$

by the Baker–Campbell–Hausdorff identity with $[a,a^\dagger]=1$. For $k=m-n\ge0$, removing $j$ quanta and then adding $k+j$ gives

$$\langle m|D|n\rangle=e^{-S/2}S^{k/2}\sqrt{m!\,n!}\sum_{j=0}^{n}\frac{(-S)^j}{j!\,(k+j)!\,(n-j)!}.\tag{1}$$

The sum is $L_n^{k}(S)/m!$, with $L_n^k$ the associated Laguerre polynomial. Hence

$$q(m,n)=e^{-S}S^{m-n}\frac{n!}{m!}\left[L_n^{m-n}(S)\right]^2,\qquad m\ge n.\tag{2}$$

Exchanging $m$ and $n$ is equivalent to reversing the displacement, which by parity multiplies the overlap by $(-1)^k$. Therefore $q(m,n)=q(n,m)$.

**Predict.** Level $n=0$ gives the Poisson distribution $P_m=e^{-S}S^m/m!$. What do the nodes of levels 1 and 2 do to it?

Insert $L_1^{m-1}=m-S$ and $L_2^{m-2}=[(m-S)^2-m]/2$:

$$q(m,1)=P_m\frac{(m-S)^2}{S},\qquad q(m,2)=P_m\frac{[(m-S)^2-m]^2}{2S^2}.\tag{3}$$

These forms also reproduce the entries with $m<n$ required by symmetry. The first has a root at $m=S$, the second at

$$m_\pm=S+\tfrac12\pm\sqrt{S+\tfrac14}.$$

A band vanishes when a root falls on an integer.

## Two crossovers

The factor $q(m,n)$ is the probability of finding $m$ quanta in the state $D|n\rangle$. Since $D^\dagger aD=a+\sqrt S$,

$$D^\dagger a^\dagger aD=a^\dagger a+S+\sqrt S\,(a+a^\dagger).$$

Averaging this operator and its square in $|n\rangle$ gives the mean and variance of $m$:

$$\bar m=n+S,\qquad \sigma^2=(2n+1)S.$$

**Predict.** With which two scales should the width $\sigma$ be compared?

They are the level spacing, which is 1 in these units, and the mean shift $S$. Setting $\sigma=1$ and $\sigma=S$ defines the crossovers

$$S_{\rm low}=\frac1{2n+1},\qquad S_{\rm high}=2n+1.$$

Well below $S_{\rm low}$, the band $m=n$ carries most of the weight. Between the crossovers, the width exceeds both the spacing and the shift. Above $S_{\rm high}$, the shift exceeds the width. Raising $n$ widens the middle regime at both ends.

## Small displacement

**Predict.** Does the first correction depend on $S$ alone, or also on the quantum numbers?

The first two terms of the sum in (1) give

$$L_n^k(S)=\binom mn\left[1-\frac{nS}{k+1}+\dots\right].\tag{4}$$

Squaring and multiplying by $e^{-S}=1-S+\dots$ yields, for $S\to0$ at fixed $m\ge n$,

$$q(m,n)=\frac{m!\,S^k}{n!\,(k!)^2}\left[1-\frac{m+n+1}{k+1}S+O(S^2)\right].$$

Each additional quantum of change costs one power of $S$. To first order the diagonal band loses $(2n+1)S$, of which $(n+1)S$ goes to $m=n+1$ and $nS$ to $m=n-1$. Its leading correction is therefore $-S/S_{\rm low}$.

## Large final quantum number

**Predict.** Can the series (4) be ordered without making $S$ small?

Yes: at fixed $n$ and $S$, its term $j$ is of relative order $m^{-j}$. Using

$$\binom mn=\frac{m^n}{n!}\left[1-\frac{n(n-1)}{2m}+O(m^{-2})\right]$$

in (2) gives

$$q(m,n)=P_m\frac{m^{2n}}{n!\,S^n}\left[1-\frac{n(n-1+2S)}{m}+O(m^{-2})\right].$$

The tail is a Poisson tail multiplied by a power of $m$. For $n\ge1$, the correction reaches unit size at $m_{\rm tail}=n(n-1+2S)$, which we take as the crossover into this regime.

## Large displacement

Now let $S\to\infty$ at fixed $n$ and fixed $y=(m-S)/\sqrt S$. Stirling's formula gives

$$\ln P_m=m-S-m\ln\frac mS-\tfrac12\ln(2\pi m)+O(1/m).$$

The first three terms expand to $-y^2/2+y^3/(6\sqrt S)$, and the fourth to $-\tfrac12\ln(2\pi S)-y/(2\sqrt S)$, both up to $O(1/S)$. With $g(y)=e^{-y^2/2}/\sqrt{2\pi}$,

$$\sqrt S\,P_m=g(y)\left[1+\frac{y^3-3y}{6\sqrt S}+O(1/S)\right].$$

**Predict.** Do the progressions from $n=1$ and $n=2$ become Gaussian too?

They keep their nodes. The factors multiplying $P_m$ in (3) are $y^2$ and $\tfrac12(y^2-1-y/\sqrt S)^2$, so

$$\sqrt S\,q(m,1)=g(y)\,y^2\left[1+\frac{y^3-3y}{6\sqrt S}\right]+O(1/S),$$

$$\sqrt S\,q(m,2)=g(y)\left[\frac{(y^2-1)^2}{2}+\frac{(y^2-1)^2(y^3-3y)-12y(y^2-1)}{12\sqrt S}\right]+O(1/S).$$

The leading terms are the probability densities of oscillator levels 1 and 2, with $y$ read as the distance from the upper minimum in units of $x_0$. The progression thus maps the vibrational density onto the energy axis.

For $n=1$, the leading term peaks at $y=\pm\sqrt2$, where the bracket is $1\mp\sqrt2/(6\sqrt S)$. Shifts of the maxima affect their heights at order $1/S$. The envelope's low-$m$ lobe is therefore taller than its high-$m$ lobe by the factor $1+\sqrt2/(3\sqrt S)+O(1/S)$.

## Large initial quantum number

**Predict.** As $n$ grows, how must $S$ scale to keep the width fixed?

It must fall as $1/n$. Define $\nu=(m+n+1)/2$ and let $\nu\to\infty$ at fixed $k\ge0$ and $u=\nu S$. Expanding the products of consecutive integers about $\nu$ gives

$$\sqrt{\frac{m!}{n!}}=\nu^{k/2}\left[1+O(\nu^{-2})\right],\qquad \frac{n!}{(n-j)!}=\nu^j\left[1-\frac{j(k+j)}{2\nu}+O(\nu^{-2})\right].$$

At leading order, (1) becomes the power series of the Bessel function $J_k(2\sqrt u)$. In the correction, $j(k+j)$ cancels against the factorials. Shifting $j$ by one then returns the same series multiplied by $u/2\nu=S/2$, which cancels the first-order term of $e^{-S/2}$. Hence

$$q(m,n)=J_k^2\!\left(2\sqrt{\nu S}\right)+O(\nu^{-2}).$$

The whole $1/n$ correction is contained in the use of $\nu$ in place of $n$.

In this limit the diagonal band first vanishes at $S=z_0^2/(4n+2)$, where $z_0$ = 2.405 is the first zero of $J_0$. This is a fixed multiple of $S_{\rm low}$. For $n=1$ and 2 it gives 0.964 and 0.578, while (3) gives 1 and $2-\sqrt2$ = 0.586.

## Numbers for a model of CO A–X emission

Take masses of 12 and 16 amu. Assign both states an assumed wavenumber $\omega/2\pi c$ of 2000 cm⁻¹, and separate their minima by an assumed 0.1 Å. All results below belong to this model.

We obtain $\mu$ = 6.86 amu, $x_0$ = 0.0351 Å and $S$ = 2.034. The crossovers convert to displacements through $d=2x_0\sqrt S$.

| Quantity | $v'=1$ | $v'=2$ |
|---|---|---|
| Mean $\bar m$ | 3.03 | 4.03 |
| Width $\sigma$ | 2.47 | 3.19 |
| $d$ at $S_{\rm low}$ (Å) | 0.0405 | 0.0314 |
| $d$ at $S_{\rm high}$ (Å) | 0.121 | 0.157 |
| $m_{\rm tail}$ | 4.07 | 10.1 |

Both progressions lie between the crossovers $S_{\rm low}$ and $S_{\rm high}$, so we evaluate them with (3).

**Predict.** The roots are $m$ = 2.03 for $v'=1$, and $m$ = 1.02 and 4.05 for $v'=2$. Which bands nearly vanish?

| $m=v''$ | $q(m,1)$ | $q(m,2)$ |
|---|---|---|
| 0 | 0.266 | 0.271 |
| 1 | 0.140 | 1.52 × 10⁻⁴ |
| 2 | 1.52 × 10⁻⁴ | 0.131 |
| 3 | 0.0842 | 0.0947 |
| 4 | 0.177 | 2.03 × 10⁻⁴ |
| 5 | 0.164 | 0.0662 |
| 6 | 0.0995 | 0.147 |
| 7 | 0.0453 | 0.141 |
| 8 | 0.0166 | 0.0874 |

The weak bands $v'\to v''$ are $1\to2$, $2\to1$ and $2\to4$. The first two have equal factors by symmetry.

**Predict.** Raise the carbon mass to 13 amu at fixed $K$ and $d$. Does $1\to0$ or $1\to2$ change by the larger fraction?

The $\sqrt\mu$ scaling raises $S$ by 2.3%, to 2.080. Differentiating (3) gives

$$\frac{\partial\ln q(m,1)}{\partial\ln S}=m-1-S-\frac{2S}{m-S},$$

which diverges at the root $m=S$. Accordingly, evaluating (3) at the new $S$ lowers $q(0,1)$ by 2.3%, while it multiplies $q(2,1)$, the factor next to the root, by 5.5.